# A vacancy level at the band edge of a gapped honeycomb lattice: verification in Python

```python
"""
Result under test: in a honeycomb lattice with site energies +D (sublattice A)
and -D (sublattice B) and nearest-neighbour hopping -t, removing one A site
gives a state exactly at the valence edge E = -D, never inside the gap.
Symbols: D stagger, t hopping, t2 second-neighbour hopping (enters as -t2),
U energy added on the three neighbours of the vacancy, W impurity energy on A,
L cells per side of a periodic supercell, f(k) sum of the three bond phases,
S lattice mean of 1/|f|^2, w weight of the vacancy state on the neighbours.
Energies are in eV.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

t, D = 2.5, 1.5
bond_nm, dielectric = 0.15, 5.0


def hamiltonian(L, stagger=D, t2=0.0, U=0.0, W=0.0):
    """Full periodic lattice; A sites come first, the special A site is 0."""
    N = L * L
    H = np.zeros((2 * N, 2 * N))
    for i in range(L):
        for j in range(L):
            a = i * L + j
            H[a, a], H[N + a, N + a] = stagger, -stagger
            for di, dj in ((0, 0), (-1, 0), (0, -1)):
                b = N + ((i + di) % L) * L + (j + dj) % L
                H[a, b] = H[b, a] = -t
            for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)):
                c = ((i + di) % L) * L + (j + dj) % L
                H[a, c] -= t2
                H[N + a, N + c] -= t2
    for b in (N, N + (L - 1) * L, N + L - 1):
        H[b, b] += U
    H[0, 0] += W
    return H


def vacancy_levels(L, **kw):
    return np.linalg.eigvalsh(hamiltonian(L, **kw)[1:, 1:])


def inside(levels, low=-D, high=D):
    return levels[(levels > low + 1e-9) & (levels < high - 1e-9)]


def nearest(levels, energy):
    return levels[np.argmin(abs(levels - energy))]


def bond_sum(n, p=1.0):
    """Three bond phases on an n x n zone grid, with relative factors 1,p,p^2."""
    ph = np.exp(-2j * np.pi * np.arange(n) / n)
    return 1 + p * ph[:, None] + p**2 * ph[None, :]


def zone_mean(E, f2):
    return np.mean(1 / (D**2 - E**2 + t**2 * f2))


def G_A(E, f2):
    return -(E + D) * zone_mean(E, f2)


def g_sym(E, f2):
    return (E - D - 1 / G_A(E, f2)) / (3 * t**2)


def g_doublet(E, f2, e2):
    return np.mean(e2 / 3 * (D - E) / (D**2 - E**2 + t**2 * f2))


def solve_gap(func):
    return brentq(func, -D + 1e-9, D - 1e-9, xtol=1e-13)


def neighbour_level(U, f2):
    return solve_gap(lambda E: U * g_sym(E, f2) - 1)


def impurity_level(W, f2):
    return solve_gap(lambda E: W * G_A(E, f2) - 1)


omega = np.exp(2j * np.pi / 3)

# Vacancy state: energy, sublattice, neighbour weight and state counts
L = 20
N = L * L
energies, vectors = np.linalg.eigh(hamiltonian(L)[1:, 1:])
k0 = np.argmin(abs(energies + D))
E_vac, psi = energies[k0], vectors[:, k0]
weight_B = np.sum(psi[N - 1:]**2)
w_direct = sum(psi[N - 1 + s]**2 for s in (0, (L - 1) * L, L - 1))
n_below = int(np.sum(energies < -D - 1e-9))
n_edge = int(np.sum(abs(energies + D) < 1e-9))
n_above = int(np.sum(energies > D - 1e-9))
assert abs(E_vac + D) < 1e-10 and abs(weight_B - 1) < 1e-10
assert (n_below, n_edge, n_above) == (N - 1, 1, N - 1)
E_zero_stagger = nearest(vacancy_levels(14, stagger=0.0), 0.0)
assert abs(E_zero_stagger) < 1e-10
H_b = np.delete(np.delete(hamiltonian(14), 196, 0), 196, 1)
E_vac_B = nearest(np.linalg.eigvalsh(H_b), D)
assert abs(E_vac_B - D) < 1e-10

# Random nearest-neighbour hoppings with five A and two B vacancies
rng = np.random.default_rng(4)
H_r = hamiltonian(10)
factor = np.triu(rng.uniform(0.5, 1.5, H_r.shape), 1)
H_r = H_r * (factor + factor.T + np.eye(200))
gone = np.r_[rng.choice(100, 5, replace=False),
             100 + rng.choice(100, 2, replace=False)]
keep = np.setdiff1d(np.arange(200), gone)
levels_r = np.linalg.eigvalsh(H_r[np.ix_(keep, keep)])
min_abs = np.min(abs(levels_r))
n_random = int(np.sum(abs(levels_r + D) < 1e-9))
assert min_abs > D - 1e-10 and n_random >= 3

# Cell size divisible by three: edge states exist before the vacancy
def edge_counts(levels):
    return tuple(int(np.sum(abs(levels - e) < 1e-9)) for e in (-D, D))


pristine12 = edge_counts(np.linalg.eigvalsh(hamiltonian(12)))
vacancy12 = edge_counts(vacancy_levels(12))
assert pristine12 == (2, 2) and vacancy12 == (2, 1)

# Norm and neighbour weight against cell size. The threefold distortion of |f|
# adds a 1/L term to S, so three sizes of equal remainder mod 3 are solved for
# the logarithm, the constant and the 1/L term together.
S = {n: np.mean(1 / abs(bond_sum(n))**2)
     for n in (14, 20, 100, 200, 800, 2000)}
assert abs(w_direct - 1 / (3 * S[20])) < 1e-9
raw_slope = (S[2000] - S[200]) / np.log(10)
sizes = np.array([200.0, 800.0, 2000.0])
terms = np.column_stack([np.log(sizes), np.ones(3), 1 / sizes])
slope, offset, inverse = np.linalg.solve(terms, [S[200], S[800], S[2000]])
slope_law = 2 / (np.sqrt(3) * np.pi)
assert abs(slope / slope_law - 1) < 1e-3
# The other remainder mod 3 reverses the sign of the 1/L term
S100_predicted = slope * np.log(100) + offset - inverse / 100
assert abs(S[100] - S100_predicted) < 1e-3

# Real-space decay; lengths in bond lengths
n = 1000
f = bond_sum(n)
f2 = abs(f)**2
amp = np.fft.ifft2(1 / f)
cell = np.fft.fftfreq(n, 1 / n) + 1 / 3
x = np.sqrt(3) * (cell[:, None] + cell[None, :] / 2)
y = 1.5 * cell[None, :] + 0 * x
r = np.hypot(x, y)
ring = (r > 20) & (r < 60)
decay = np.mean(r[ring]**2 * abs(amp[ring])**2)
decay_law = 3 / (2 * np.pi**2)
assert abs(decay / decay_law - 1) < 0.03  # finite ring and finite cell

# Impurity on A: Green-function condition against diagonalization
f2_14 = abs(bond_sum(14))**2
for W in (-20.0, -200.0):
    found = inside(np.linalg.eigvalsh(hamiltonian(14, W=W)))
    assert len(found) == 1
    assert abs(found[0] - impurity_level(W, f2_14)) < 1e-8
assert len(inside(np.linalg.eigvalsh(hamiltonian(14, W=20.0)))) == 0
W_mid = -1 / (D * zone_mean(0.0, f2))
W_list = (-10.0, -100.0, -1000.0)
E_W = [impurity_level(W, f2) for W in W_list]
assert E_W[0] > E_W[1] > E_W[2] > -D

# Energy on the neighbours: symmetric channel
f2_20 = abs(bond_sum(20))**2
found = inside(vacancy_levels(20, U=0.5))
E_U_cell = neighbour_level(0.5, f2_20)
assert len(found) == 1 and abs(found[0] - E_U_cell) < 1e-8
assert len(inside(vacancy_levels(20, U=-0.5))) == 0
scan = np.array([g_sym(E, f2) for E in np.linspace(-D + 0.002, D - 0.002, 25)])
assert np.all(scan > 0) and np.all(np.diff(scan) < 0)
U_list = (0.1, 0.5, 2.0)
E_U = [neighbour_level(U, f2) for U in U_list]
f2_coarse = abs(bond_sum(700))**2
assert abs(neighbour_level(0.1, f2_coarse) - E_U[0]) < 1e-8
assert abs(impurity_level(-1000.0, f2_coarse) - E_W[2]) < 1e-7

# Doublet channel: choose a level, predict U, and diagonalize
E_test = -D + 0.1
U_test = 1 / g_doublet(E_test, f2_20, abs(bond_sum(20, omega))**2)
doublet = vacancy_levels(20, U=U_test)
assert np.sum(abs(doublet - E_test) < 1e-8) == 2
U_doublet = 1 / g_doublet(-D + 0.01, f2, abs(bond_sum(n, omega))**2)

# First-order shifts from U and from second-neighbour hopping
h = 1e-4
w14 = 1 / (3 * S[14])
dE_dU = (nearest(vacancy_levels(14, U=h), -D)
         - nearest(vacancy_levels(14, U=-h), -D)) / (2 * h)
dE_dt2 = (nearest(vacancy_levels(14, t2=h), -D)
          - nearest(vacancy_levels(14, t2=-h), -D)) / (2 * h)
assert abs(dE_dU - w14) < 1e-4
assert abs(dE_dt2 - (3 - 3 * w14)) < 1e-4
t2 = 0.1
gap_minus = inside(vacancy_levels(20, t2=-t2), -D - 3 * t2, D - 3 * t2)
gap_plus = inside(vacancy_levels(20, t2=t2), -D + 3 * t2, D + 3 * t2)
assert len(gap_minus) == 1 and len(gap_plus) == 0
rise_t2 = gap_minus[0] + D + 3 * t2

# Scales left out of the model
kT = const.k * 300 / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0 * dielectric * bond_nm * 1e-9)

print(f"hopping t = {t:.2f} eV")
print(f"stagger D = {D:.2f} eV, gap 2D = {2*D:.2f} eV")
print(f"A-vacancy level, L=20: {E_vac:.6f} eV")
print(f"B-vacancy level, L=14: {E_vac_B:.6f} eV")
print(f"A-vacancy level for D=0, L=14: {abs(E_zero_stagger):.6f} eV")
print(f"weight on sublattice B, L=20: {weight_B:.6f}")
print(f"levels below / at -D / at or above +D, L=20: "
      f"{n_below} / {n_edge} / {n_above}")
print(f"random hoppings, 5 A and 2 B vacancies: min|E| = {min_abs:.6f} eV")
print(f"  number of levels at -D: {n_random}")
print(f"L=12 levels at (-D,+D), pristine: {pristine12}")
print(f"L=12 levels at (-D,+D), A vacancy: {vacancy12}")
print(f"neighbour weight from eigenvector, L=20: {w_direct:.4f}")
for size in (20, 200, 2000):
    print(f"L={size}: norm S = {S[size]:.4f}, weight w = {1/(3*S[size]):.4f}")
print(f"slope of S against ln L, L=200 to 2000, uncorrected: {raw_slope:.5f}")
print(f"slope with 1/L term removed: {slope:.5f}, law {slope_law:.5f}")
print(f"constant in S: {offset:.4f}, fitted coefficient of 1/L: {inverse:.3f}")
print(f"L=100: norm S = {S[100]:.5f}, predicted {S100_predicted:.5f}")
print(f"mean r^2|psi|^2 (bond length^2): lattice {decay:.4f}, "
      f"law {decay_law:.4f}")
print(f"impurity energy for a midgap level: W0 = {W_mid:.3f} eV")
for W, E in zip(W_list, E_W):
    print(f"W = {W:.0f} eV: level {E:.4f} eV, above edge {E+D:.4f} eV")
for U, E in zip(U_list, E_U):
    print(f"U = {U:.1f} eV: symmetric level {E:.4f} eV, "
          f"above edge {E+D:.4f} eV")
print(f"U = 0.5 eV in L=20 cell: above edge {E_U_cell+D:.4f} eV")
print(f"U placing doublet 0.01 eV above edge: {U_doublet:.3f} eV")
print(f"L=14 dE/dU: diagonalized {dE_dU:.5f}, formula w {w14:.5f}")
print(f"L=14 dE/dt2: diagonalized {dE_dt2:.5f}, formula {3-3*w14:.5f}")
print(f"t2 = {-t2:.1f} eV, L=20: level above shifted edge {rise_t2:.4f} eV")
print(f"t2 = {t2:.1f} eV, L=20: number of gap levels {len(gap_plus)}")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print(f"bond length {bond_nm:.2f} nm, dielectric constant {dielectric:.1f}")
print(f"Coulomb energy of one charge at a neighbour: {coulomb:.2f} eV")
print("success")
```

Running it gives:

```
hopping t = 2.50 eV
stagger D = 1.50 eV, gap 2D = 3.00 eV
A-vacancy level, L=20: -1.500000 eV
B-vacancy level, L=14: 1.500000 eV
A-vacancy level for D=0, L=14: 0.000000 eV
weight on sublattice B, L=20: 1.000000
levels below / at -D / at or above +D, L=20: 399 / 1 / 399
random hoppings, 5 A and 2 B vacancies: min|E| = 1.500000 eV
  number of levels at -D: 3
L=12 levels at (-D,+D), pristine: (2, 2)
L=12 levels at (-D,+D), A vacancy: (2, 1)
neighbour weight from eigenvector, L=20: 0.2510
L=20: norm S = 1.3281, weight w = 0.2510
L=200: norm S = 2.1544, weight w = 0.1547
L=2000: norm S = 2.9988, weight w = 0.1112
slope of S against ln L, L=200 to 2000, uncorrected: 0.36673
slope with 1/L term removed: 0.36756, law 0.36755
constant in S: 0.2049, fitted coefficient of 1/L: 0.423
L=100: norm S = 1.89339, predicted 1.89329
mean r^2|psi|^2 (bond length^2): lattice 0.1518, law 0.1520
impurity energy for a midgap level: W0 = -7.503 eV
W = -10 eV: level -0.4039 eV, above edge 1.0961 eV
W = -100 eV: level -1.4407 eV, above edge 0.0593 eV
W = -1000 eV: level -1.4960 eV, above edge 0.0040 eV
U = 0.1 eV: symmetric level -1.4726 eV, above edge 0.0274 eV
U = 0.5 eV: symmetric level -1.3167 eV, above edge 0.1833 eV
U = 2.0 eV: symmetric level -0.5678 eV, above edge 0.9322 eV
U = 0.5 eV in L=20 cell: above edge 0.1833 eV
U placing doublet 0.01 eV above edge: 1.094 eV
L=14 dE/dU: diagonalized 0.27613, formula w 0.27613
L=14 dE/dt2: diagonalized 2.17162, formula 2.17162
t2 = -0.1 eV, L=20: level above shifted edge 0.1013 eV
t2 = 0.1 eV, L=20: number of gap levels 0
thermal energy at 300 K: 0.0259 eV
bond length 0.15 nm, dielectric constant 5.0
Coulomb energy of one charge at a neighbour: 1.92 eV
success
```
